# Does a charged lanthanum–vacancy pair in hafnia have a dipole moment?

## Question

I am modelling a 10 nm ferroelectric capacitor of La-doped HfO₂. A lanthanum ion on a hafnium site carries charge \(-e\) relative to the perfect crystal, and an oxygen vacancy next to it carries \(+2e\). I treat the two as a small dipole that the field can reorient when the vacancy hops to another site beside the same lanthanum.

With the midpoint of the pair as origin I get a dipole of 0.33 e nm. A colleague puts the origin on the lanthanum and gets 0.44 e nm. Our energies for the same hop at 2 MV/cm differ as well: 0.077 eV against 0.102 eV. Which dipole is right? Would a neutralizing background in the supercell settle it? And does anything change if a second lanthanum sits next to the vacancy?

## Answer

Neither dipole is a property of the pair, because the pair has net charge \(+e\). The energy of the hop is well defined all the same, and your colleague's value is the right one, though not because lanthanum is a privileged origin. A background does not help. A second lanthanum does, because it makes the complex neutral.

I use fixed point charges with these nominal values, ideal fluorite sites, immobile lanthanum and a uniform macroscopic field \(\mathbf E\). Dipoles point from negative to positive charge.

### How the dipole depends on the origin

For charges \(q_i\) at \(\mathbf r_i\), the dipole about an origin \(\mathbf O\) is

\[
\mathbf p(\mathbf O)=\sum_i q_i(\mathbf r_i-\mathbf O).
\]

Move the origin by \(\mathbf s\) and separate the sum:

\[
\mathbf p(\mathbf O+\mathbf s)=\sum_i q_i(\mathbf r_i-\mathbf O)-\mathbf s\sum_i q_i=\mathbf p(\mathbf O)-Q\,\mathbf s ,
\]

where \(Q\) is the net charge. If \(Q=0\), the last term vanishes for every \(\mathbf s\). If \(Q\neq0\), every nonzero shift changes the dipole. Origin independence is therefore equivalent to neutrality.

For your pair, let \(\mathbf d=\mathbf r_V-\mathbf r_{La}\), and put the origin on the line through both ions at \(\mathbf O=\mathbf r_{La}+\lambda\mathbf d\). The lanthanum then lies at \(-\lambda\mathbf d\) and the vacancy at \((1-\lambda)\mathbf d\), so

\[
\mathbf p=(-e)(-\lambda\mathbf d)+2e(1-\lambda)\mathbf d=(2-\lambda)\,e\,\mathbf d .
\]

With a lattice constant \(a=0.51\) nm, the nearest-neighbour distance is \(d=\sqrt3\,a/4=0.221\) nm. This gives:

- origin on La (\(\lambda=0\)): \(2ed=0.442\) e nm;
- origin at the midpoint (\(\lambda=1/2\)): \(1.5\,ed=0.331\) e nm;
- origin on the vacancy (\(\lambda=1\)): \(ed=0.221\) e nm;
- origin at \(\lambda=2\): zero.

The last origin is the centre of charge, \(\mathbf R_c=2\mathbf r_V-\mathbf r_{La}\). It lies beyond the vacancy, at the mirror image of the lanthanum.

### What happens to the potential

The electrostatic potential does not depend on our choice of origin. At a distance \(R\) from the origin, large compared with the pair, and in direction \(\hat{\mathbf R}\), it is

\[
\phi=\frac{1}{4\pi\varepsilon_0\varepsilon_r}\left[\frac{Q}{R}+\frac{\mathbf p\cdot\hat{\mathbf R}}{R^2}+O(R^{-3})\right].
\]

If the origin moves by \(\mathbf s\), the same field point has the new position vector \(\mathbf R'=\mathbf R-\mathbf s\). The monopole term becomes

\[
\frac{Q}{|\mathbf R'+\mathbf s|}=\frac{Q}{R'}-\frac{Q\,\mathbf s\cdot\hat{\mathbf R}'}{R'^2}+O(R'^{-3}),
\]

and its second part turns \(\mathbf p\) into \(\mathbf p-Q\mathbf s\). The shift law is thus a matter of bookkeeping between the monopole and dipole terms.

About \(\mathbf R_c\) the dipole term is absent. The vacancy then sits at \(-\mathbf d\) and the lanthanum at \(-2\mathbf d\), so the next term on the axis is proportional to \(2e\,d^2-e(2d)^2=-2e\,d^2\), which is not zero. What remains after subtracting \(Q/R\) should fall as \(R^{-3}\) about the centre of charge, but as \(R^{-2}\) about the lanthanum. The exact Coulomb potential on the axis, compared at 50 and 100 nm, gives decay exponents of 2.990 and 2.003.

### Where is the missing charge?

The capacitor as a whole is neutral, so something compensates the pair: another charge in the film, or charge induced on the electrodes. The electrodes can do this only for dilute pairs: a density \(n\) of uncompensated charges \(+e\) in a film of thickness \(t\) gives a field \(net/(2\varepsilon_0\varepsilon_r)\) at the electrodes, which for \(t=10\) nm and \(\varepsilon_r=30\) already reaches 2 MV/cm at \(n\approx0.07\) nm⁻³, and the field is then no longer uniform. Suppose it is another lanthanum at \(\mathbf R_2\). The whole set is neutral and has the dipole

\[
\mathbf p_{tot}=\sum_{pair}q_i\mathbf r_i-e\mathbf R_2=\sum_{pair}q_i(\mathbf r_i-\mathbf R_2)=\mathbf p_{pair}(\mathbf R_2),
\]

where the second step uses \(\sum_{pair}q_i=e\). Choosing an origin for the pair is equivalent to choosing where the missing charge sits.

Put the first lanthanum at the coordinate origin and the vacancy at \((a/4)(1,1,1)\). With the compensating lanthanum at \(z=-1\) nm (a round distance, not an exact lattice site) the total \(p_z\) is 1.255 e nm; at \(z=-2\) nm it is 2.255 e nm. Each is a legitimate dipole of a neutral set of three charges, but it mostly records the distance to the third one.

A uniform background does the same thing. In a cell of volume \(\Omega\) centred on \(\mathbf c\), its charge density is \(-Q/\Omega\) and its dipole is \(-Q\mathbf c\). The total is \(\mathbf p_{pair}(\mathbf c)\), the pair's dipole about the cell centre. If the cell window slides from \(z=0.06\) nm to \(z=0.16\) nm, with both ions still inside, \(p_z\) drops from 0.195 to 0.095 e nm although no ion has moved. The background makes the cell neutral and hides the choice of origin in the choice of window.

### The neutral complex

Now bind two lanthanum ions to one vacancy. The net charge is \(-e-e+2e=0\), and

\[
\mathbf p=e(2\mathbf r_V-\mathbf r_1-\mathbf r_2)
\]

about any origin. It points from the midpoint of the two lanthanum ions towards the vacancy.

Neutrality guarantees a unique dipole, not a nonzero one: a vacancy exactly midway between the two dopants would give \(\mathbf p=0\). Ideal fluorite forbids this. In units of \(a/2\), cation positions have integer coordinates with an even sum, so \(\mathbf r_1+\mathbf r_2\) does too. An oxygen site has three odd coordinates in units of \(a/4\), so \(2\mathbf r_V\) has three odd coordinates in units of \(a/2\), and their sum is odd. The difference has integer coordinates with an odd sum. At least one coordinate is nonzero, and therefore

\[
|\mathbf p|\ge \frac{ea}{2}.
\]

The bound is reached when both lanthanum ions are nearest neighbours of the vacancy. With ions at \((0,0,0)\) and \((a/2)(1,1,0)\) and the vacancy at \((a/4)(1,1,1)\),

\[
\mathbf p=e\left[\frac a2(1,1,1)-\frac a2(1,1,0)\right]=\frac{ea}{2}(0,0,1).
\]

This is 0.255 e nm, or about 12 D. An enumeration of 5778 placements of two lanthanum ions around one vacancy found no smaller value. These are values for nominal charges on ideal sites. Whether the nearest-neighbour complex is the stable one is not tested here: La³⁺ is larger than Hf⁴⁺, and an oversized dopant can push the vacancy to a second-neighbour site. With the vacancy at \((a/4)(1,1,3)\) the same formula gives \(3ea/2=0.765\) e nm; other placements with both lanthanum ions at that second-neighbour distance give values between 0.255 and 0.765 e nm.

### The energy of the hop

In a uniform field the potential is \(\phi_0-\mathbf E\cdot\mathbf r\), so the energy of the defect is

\[
U=\sum_i q_i(\phi_0-\mathbf E\cdot\mathbf r_i)=Q\phi_0-\mathbf E\cdot\sum_i q_i\mathbf r_i .
\]

For a charged defect \(U\) itself depends on the arbitrary constant \(\phi_0\). The difference between two configurations does not, since \(Q\) is the same in both. If the vacancy alone moves, by \(\Delta\mathbf r\), the work done by the field is

\[
W=U_{before}-U_{after}=2e\,\mathbf E\cdot\Delta\mathbf r .
\]

Take the field along \(+z\) and let the vacancy hop from \((a/4)(1,1,-1)\) to \((a/4)(1,1,1)\), a distance \(a/2=0.255\) nm. Both sites are equally far from each of the two lanthanum positions above, so in this model the binding energy does not change. With 2 MV/cm \(=0.2\) V/nm,

\[
W=2e\times0.2\ \text{V/nm}\times0.255\ \text{nm}=0.102\ \text{eV}.
\]

The number is the same for the pair and for the neutral complex, because the same charge moves the same distance.

Your value is lower because your origin moved. The midpoint travels with the vacancy, so you subtracted two dipoles taken about different points. For an origin at \(\mathbf r_{La}+\lambda\mathbf d\), the vector \(\mathbf d\) changes by \(\Delta\mathbf r\), and the recipe \(\mathbf E\cdot\Delta\mathbf p\) gives

\[
W_{guess}=(2-\lambda)\,e\,\mathbf E\cdot\Delta\mathbf r .
\]

The origin itself moves by \(\Delta\mathbf O=\lambda\Delta\mathbf r\). The missing term is the work on the net charge carried along with it:

\[
Q\,\mathbf E\cdot\Delta\mathbf O=\lambda\,e\,\mathbf E\cdot\Delta\mathbf r,
\qquad
W_{guess}+Q\,\mathbf E\cdot\Delta\mathbf O=2e\,\mathbf E\cdot\Delta\mathbf r=W .
\]

The guesses are 0.102 eV with the origin on La, 0.077 eV at the midpoint, 0.051 eV on the vacancy and zero at the centre of charge. The lanthanum origin succeeds because the lanthanum stays put; any other fixed point would do as well. For the neutral complex the missing term is zero, so an origin that moves with the defect is harmless. There the dipole reverses from \(-ea/2\) to \(+ea/2\), and \(W=2pE=2\times0.255\times0.2=0.102\) eV.

### What the difference does to the populations

At 85 °C, \(kT=0.0309\) eV. For two sites that are equivalent without the field, the equilibrium ratio of occupations is

\[
\frac{N_{up}}{N_{down}}=e^{W/kT}\approx 27,
\]

whereas the midpoint value would give about 12.

This formula assumes equal vibrational widths at the two sites. To see how much that matters, take a double well with an assumed barrier \(B=0.8\) eV and \(h=a/4\):

\[
V(z)=B\left(\frac{z^2}{h^2}-1\right)^2-2eEz .
\]

Integrating \(e^{-V/kT}\) over each side gives a ratio of 26.6 instead of 27.2. The tilt accounts for the difference. Without it, the curvature at each minimum is \(V''=8B/h^2\), so the force \(2eE\) shifts both minima by \(\delta=2eEh^2/(8B)\). Since \(V'''=\pm24B/h^3\) at \(z=\pm h\), the relative change of curvature is

\[
\pm\frac{24B}{h^3}\,\frac{\delta h^2}{8B}=\pm\frac{3(2eE)h}{8B}\approx\pm0.024 .
\]

The favoured well becomes stiffer and the other softer. A well's weight varies as the inverse square root of its curvature, so the ratio falls by about 2.4%.

Whether equilibrium is reached depends on the hop rate. The harmonic transition-state estimate is

\[
k_{hop}=\nu e^{-B/kT},\qquad \nu=\frac1{2\pi}\sqrt{\frac{8B}{mh^2}} .
\]

Here \(m\) is the mass of an oxygen atom, since a vacancy hop is an oxygen atom moving the other way. This gives \(\nu\approx7.8\) THz and a mean hop time of about 23 ms at zero field. The field lowers the downhill barrier by \(W/2\), which shortens the time by a factor of \(\sqrt{27.2}\approx5\). Each extra 0.1 eV of barrier lengthens it by a factor of about 25. With this barrier and at 85 °C the vacancies do not follow a microsecond pulse, but they do respond to a bias held for seconds. On that time scale the pair need not stay bound. With point charges and a relative permittivity of 30, the energy along the oxygen column at 2 MV/cm rises only about 0.11 eV beyond the favoured site next to a single lanthanum. If every hop has the same 0.8 eV barrier shifted by half the site-energy difference, the vacancy escapes in under a second (about half a minute for a permittivity of 20). For the bound complex the rise is about 0.38 eV and the escape takes roughly \(10^3\) s. The two-site ratio describes a vacancy only while it remains bound, and these continuum figures are crude at such short distances. The conclusion rests on the assumed barrier: the same formula gives about 2 µs for 0.5 eV and about two days for 1.3 eV, and about 4 s for 0.8 eV at 25 °C. The oxygen passes through \((a/4)(1,1,0)\), midway between two cations: La and Hf for the pair, two La for the bound complex. Large lanthanum ions there can raise the barrier well above that of a Hf–Hf edge, so it has to be calculated for each case.

### The polarization change

Polarization changes are well defined for charged pairs too. Let all vacancies, with density \(n\), hop by \(\Delta z=a/2\). Those that start within \(\Delta z\) below a given plane cross it, which carries a charge per area

\[
\Delta P=2e\,n\,\Delta z=e\,n\,a .
\]

Fluorite has four cations per \(a^3\). With 5% of them lanthanum and one vacancy per two lanthanum ions, \(n=0.05\times4/(2a^3)=0.754\) nm⁻³, and \(\Delta P\approx6.2\) µC/cm². The formula holds whether the second lanthanum is bound to the vacancy or sits elsewhere, provided it does not move. The number is the value for a complete reversal of every vacancy along the field. A vacancy beside a single lanthanum can make such a hop from the four lower of its eight oxygen sites, so complete reversal means that every vacancy starts on a lower site. In the bound complex the hop may be unavailable: two neighbouring lanthanum ions share only two oxygen sites, so the La–La axis fixes the hop axis. With randomly oriented complexes and the field along a cube axis, only one third can hop along the field while staying bound to both ions, and the ceiling falls to about 2.1 µC/cm².

### When the charge state changes

The dividing line is the net charge, not the number of dopants. If the vacancy captures one electron, its charge falls to \(+e\). The single La–V pair is then neutral and has a dipole of its own, \(ed=0.221\) e nm, while the complex with two lanthanum ions has charge \(-e\) and loses its unique dipole. The work of the hop is halved to 0.051 eV. Both numbers assume that the electron is centred on the vacant site and moves with it; if it sat entirely on the three hafnium neighbours of the pair's vacancy, they would be 0.147 e nm and 0.034 eV.

### How this compares with a real film

The lattice constant, thickness, doping and field are rough typical values for such capacitors. With an assumed breakdown field of 4 MV/cm, the margin is a factor of two. The calculated \(\Delta P\) should be set beside the full switched polarization of a good film, very roughly 20 to 40 µC/cm²; it presumes that every vacancy makes one hop of \(a/2\) along the field, which I would not assume of a real film.

The corrections to \(W=0.102\) eV can be sized one at a time:

- A charge \(-e\) in line with the hop, at the mean vacancy spacing of 1.1 nm, changes \(W\) by about 0.02 eV for a relative permittivity of 30. Closer dopants matter much more, and at 5% the mean lanthanum spacing is only 0.87 nm. An extra lanthanum adjacent to just one of the two oxygen sites (0.221 nm from one, 0.423 nm from the other) shifts \(W\) by about 0.2 eV in the same continuum estimate, which is crude at such distances. Unbound lanthanum placed at random on 5% of the cation sites spreads \(W\) by roughly 0.1 eV rms, as large as \(W\) itself; averaged over such surroundings, the ratio of up to down occupations falls from 27 to about 4. Other vacancies placed at random would add a further spread of about 0.16 eV rms. A neighbouring neutral complex 1.1 nm away along the field changes \(W\) by 0.007 or 0.013 eV, depending on its orientation. Neighbours add up: a simple cubic lattice of aligned complexes at this spacing, between shorted electrodes, shifts \(W\) by about 0.02 eV in favour of their common direction.
- Image charges in a metal electrode 1 nm from the lanthanum change the pair's \(W\) by about 0.006 eV; at 0.5 nm the change grows to about 0.03 eV.
- Lattice relaxation adds its own dipole, which is not computed here; many ions move around a charged vacancy, so the following one-ion figure gives a scale, not a bound. If one ion with a dynamical charge of \(5e\) is displaced by 0.01 nm and the displacement reverses with the hop, \(W\) changes by \(2\times5e\times0.01\ \text{nm}\times0.2\ \text{V/nm}=0.02\) eV.

The assumption most likely to fail is that the two sites are equivalent. The polar phase of hafnia has inequivalent oxygen sites. An illustrative site-energy difference of 0.1 eV opposing the field would already reduce the population ratio from 27 to 1.07. A field of 2 MV/cm is also of the order of the coercive field, so the host polarization may switch and change which site is favoured. That difference has to come from a total-energy calculation for the actual phase.

For the charged pair, then, report the charge state, the ion positions and the hop vector, or a dipole difference about one stated fixed origin. For the neutral complex you can quote the dipole itself, together with the structure it belongs to; 0.255 e nm is the value for nominal charges on unrelaxed nearest-neighbour sites. The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
INPUTS (rough typical values)
lattice constant a: 0.51 nm
field: 2.0 MV/cm
film thickness: 10 nm
voltage across film: 2.0 V
temperature: 358.15 K
thermal energy kT: 0.0309 eV
relative permittivity: 30
La share of cations: 5 %
hop barrier: 0.8 eV
PAIR La-V, NET CHARGE +1 e
La-V distance d: 0.2208 nm
dipole size, origin at La: 0.4417 e nm
dipole size, origin at midpoint: 0.3313 e nm
dipole size, origin at vacancy: 0.2208 e nm
dipole size, origin at charge centre: 0.0000 e nm
decay exponent of remainder, charge centre: 2.990
decay exponent of remainder, La: 2.003
total p_z, extra La at z = -1 nm: 1.2550 e nm
total p_z, extra La at z = -2 nm: 2.2550 e nm
supercell p_z, window centre z = 0.06 nm: 0.1950 e nm
supercell p_z, window centre z = 0.16 nm: 0.0950 e nm
NEUTRAL COMPLEX La-V-La
dipole, every origin: 0.2550 e nm
same dipole: 12.25 D
La-La placements enumerated: 5778
smallest dipole among them: 0.2550 e nm
VACANCY HOP ALONG THE FIELD, La FIXED
hop length: 0.2550 nm
work, pair: 0.1020 eV
work, neutral complex: 0.1020 eV
pair work guessed, moving origin La: 0.1020 eV
pair work guessed, moving origin midpoint: 0.0765 eV
pair work guessed, moving origin vacancy: 0.0510 eV
pair work guessed, moving origin charge centre: 0.0000 eV
population ratio, true work: 27.2
population ratio, double-well integral: 26.6
population ratio, midpoint guess: 11.9
vacancy density: 0.754 per nm^3
polarization change, all hop: 6.16 uC/cm2
polarization change, counted: 6.12 uC/cm2
NEGLECTED EFFECTS
hop work if V holds one electron: 0.0510 eV
mean spacing of complexes: 1.10 nm
stray La at that spacing: 0.0206 eV
neighbouring complex at that spacing: 0.0065 eV
images, electrode 1 nm away: 0.0064 eV
relaxation, 5 e moved 0.01 nm: 0.0200 eV
ratio with 0.1 eV site bias against field: 1.07
attempt frequency: 7.76 THz
mean hop time at zero field: 23.3 ms
hop time factor per extra 0.1 eV: 25.5
assumed breakdown field / field: 2.0
```
